# Error-feedback shutter control for graded alloys grown in whole atomic layers: a program that tests the result

```python
"""Error-feedback shutter control for a film of whole atomic layers A or B.
Result under test: with target A fraction x in [0,1] (averaged per layer),
grow A when (carried error + x) >= 1/2, else B. The accumulated error
  e_n = sum(x_1..x_n) - (number of A layers among the first n)
then obeys -1/2 <= e_n < 1/2, and the A content between any two depths is
wrong by less than one layer. Depth is counted in layers.
Also tested: optimality, weighted averages, wrong dose q per A opening,
surface segregation with floating fraction R. Example: AlAs (A), GaAs (B).
"""
import math
import random
from fractions import Fraction as Fr
from itertools import accumulate, product

import numpy as np
from scipy.constants import e as charge, k as boltzmann
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

random.seed(4)
HALF = Fr(1, 2)


def shutter_sequence(target, dose=1):
    """Controller: returns 1 for each A layer and 0 for each B layer."""
    ledger, layers = 0, []
    for fraction in target:
        ledger += fraction
        is_a = int(2 * ledger >= dose)
        ledger -= dose * is_a
        layers.append(is_a)
    return layers


def accumulated_error(target, layers, dose=1):
    """Target content minus delivered content, from two separate sums."""
    wanted = list(accumulate(target))
    count = list(accumulate(layers))
    return [w - dose * c for w, c in zip(wanted, count)]


def segregated_error(target, layers, floating):
    """Follow a mobile surface pool; part of it is buried in each layer."""
    pool, buried, wanted, result = 0.0, 0.0, 0.0, []
    for fraction, is_a in zip(target, layers):
        pool += is_a
        buried += (1 - floating) * pool
        pool *= floating
        wanted += float(fraction)
        result.append(wanted - buried)
    return result


# --- Bound, closed form, measured dose and segregation on random targets
for trial in range(300):
    top = random.randint(1, 12)
    target = [Fr(random.randint(0, top), 12) for _ in range(80)]
    layers = shutter_sequence(target)
    err = accumulated_error(target, layers)
    assert all(-HALF <= v < HALF for v in err)
    assert max(err + [0]) - min(err + [0]) < 1
    assert list(accumulate(layers)) == [
        math.floor(s + HALF) for s in accumulate(target)]
    q = Fr(random.randint(80, 120), 100)
    scaled = [min(v, q) for v in target]
    err_q = accumulated_error(scaled, shutter_sequence(scaled, q), q)
    assert all(-q / 2 <= v < q / 2 for v in err_q)
    R = random.uniform(0.1, 0.8)
    err_r = segregated_error(target, layers, R)
    upper = 0.5 + float(max(target)) * R / (1 - R)
    assert min(err_r) >= -0.5 - 1e-10 and max(err_r) <= upper + 1e-10

# --- Optimality: compare with every possible sequence of ten layers
all_sequences = list(product((0, 1), repeat=10))
for trial in range(6):
    target = [Fr(random.randint(0, 12), 12) for _ in range(10)]
    own = accumulated_error(target, shutter_sequence(target))
    best = [Fr(100)] * 10
    for candidate in all_sequences:
        other = accumulated_error(target, candidate)
        best = [min(a, abs(b)) for a, b in zip(best, other)]
    assert best == [abs(v) for v in own]
half_target = [HALF] * 10
best_worst = min(max(abs(v) for v in accumulated_error(half_target, c))
                 for c in all_sequences)
assert best_worst == HALF

# --- A target held above 1 must eventually break the bound
too_rich = [Fr(11, 10)] * 50
rich_error = accumulated_error(too_rich, shutter_sequence(too_rich))[-1]
assert rich_error > 1

# --- Depths inside layers, for a target that varies within each layer


def wavy(s):
    return 0.5 - 0.5 * math.cos(2.7 * s)


wavy_mean = [quad(wavy, n, n + 1)[0] for n in range(60)]
wavy_layers = shutter_sequence(wavy_mean)
depth = np.linspace(0, 60, 12001)
content = 0.5 * depth - 0.5 * np.sin(2.7 * depth) / 2.7
grown = np.interp(depth, np.arange(61), np.r_[0, np.cumsum(wavy_layers)])
inside = content - grown
assert np.max(np.abs(inside)) <= 0.5 + 1e-9
assert np.ptp(inside) < 1

# --- Worked example: AlAs fraction ramps from 0 to X, then stays at X
X, M, N = Fr(3, 10), 100, 200
layer_nm = 0.2827          # rough GaAs [001] layer: one Ga and one As plane
rate = 0.5                 # layers per second for either material
slot = 1 / rate
target = [X * Fr(2 * n - 1, 2 * M) if n <= M else X for n in range(1, N + 1)]
layers = shutter_sequence(target)
err = accumulated_error(target, layers)
wanted = list(accumulate(target))
count = list(accumulate(layers))
assert all(-HALF <= v < HALF for v in err)
positions = [n + 1 for n, b in enumerate(layers) if b]
ramp_positions = [p for p in positions if p <= M]
predicted = [math.ceil(math.sqrt((2 * k - 1) * M / float(X)))
             for k in range(1, len(ramp_positions) + 1)]
assert ramp_positions == predicted
rounded = [int(v >= HALF) for v in target]
rounded_error = accumulated_error(target, rounded)[-1]

window = 35
window_error = max(abs(sum(layers[i:i + window]) - sum(target[i:i + window]))
                   / window for i in range(N - window + 1))
assert window_error < Fr(1, window)

# --- Single-peaked weights: mismatch average is at most the peak weight
sub = 50
s = (np.arange(N * sub) + 0.5) / sub
mismatch = np.repeat(layers, sub) - float(X) * np.minimum(s / M, 1)
largest_ratio = 0.0
for centre in np.linspace(0, N, 81):
    for width in (0.4, 1.5, 6.0, 25.0):
        r = (s - centre) / width
        shapes = (np.exp(-r**2 / 2), (np.abs(r) < 1).astype(float),
                  np.where(r > 0, np.exp(-np.abs(r)), 0.0),
                  np.maximum(1 - np.abs(r), 0))
        for weight in shapes:
            if weight.max() > 0:
                ratio = abs(weight @ mismatch) / sub / weight.max()
                largest_ratio = max(largest_ratio, ratio)
assert largest_ratio <= 1 + 1e-9

# --- Conduction-edge error averaged over a Gaussian packet
offset_eV, packet_nm, temperature = 1.0, 5.0, 300.0
sigma = packet_nm / layer_nm
centres = np.linspace(0, N, 401)
packet_average = np.array([
    np.exp(-((s - c) / sigma)**2 / 2) @ mismatch / sub for c in centres])
packet_average /= sigma * math.sqrt(2 * math.pi)
packet_meV = 1000 * offset_eV * np.max(np.abs(packet_average))
packet_place = centres[np.argmax(np.abs(packet_average))] * layer_nm
packet_bound = 1000 * offset_eV / (sigma * math.sqrt(2 * math.pi))
thermal_meV = 1000 * boltzmann * temperature / charge
assert packet_meV <= packet_bound

# --- Neglected effect: low Al dose, first unknown and then measured
q = Fr(98, 100)
drift_error = accumulated_error(target, layers, q)
assert all(d == v + (1 - q) * c for d, v, c in zip(drift_error, err, count))
measured_layers = shutter_sequence(target, q)
measured_error = accumulated_error(target, measured_layers, q)
assert all(-q / 2 <= v < q / 2 for v in measured_error)

# --- Neglected effect: systematic shutter timing error
openings = sum(b and not a for a, b in zip([0] + layers, layers))
timing_s = 0.02
timing_loss = openings * timing_s * rate

# --- Neglected effect: flux overshoot, recovering while the shutter is shut
overshoot, relax_s = 0.05, 30.0
decay = math.exp(-slot / relax_s)
extra, excess_dose = overshoot, 0.0
for is_a in layers:
    if is_a:
        excess_dose += extra * relax_s / slot * (1 - decay)
        extra *= decay
    else:
        extra = overshoot + (extra - overshoot) * decay
steps = 200
dt = slot / steps
extra_step, excess_step = overshoot, 0.0
for is_a in layers:
    for _ in range(steps):
        excess_step += is_a * extra_step * dt / slot
        goal = 0.0 if is_a else overshoot
        extra_step += (goal - extra_step) * dt / relax_s
# first-order time stepping has relative error of order dt/relax_s
assert abs(excess_step / excess_dose - 1) < 2e-3

# --- Neglected effect: segregation
R = 0.5
seg = segregated_error(target, layers, R)
seg_bound = 0.5 + float(X) * R / (1 - R)
assert min(seg) >= -0.5 - 1e-10 and max(seg) <= seg_bound + 1e-10

# --- Neglected effect: AlAs held to the GaAs in-plane spacing is thicker
mismatch_lattice, c12_over_c11 = 0.0014, 0.45


def elastic_energy(normal, plane=-1.0):
    """Cubic crystal grown along [001], strains in units of the mismatch."""
    return (0.5 * (normal**2 + 2 * plane**2)
            + c12_over_c11 * (2 * plane * normal + plane**2))


normal_strain = minimize_scalar(elastic_energy).x
assert abs(normal_strain - 2 * c12_over_c11) < 1e-5
thicker = mismatch_lattice * (1 + 2 * c12_over_c11)
thickness_excess = thicker * count[-1] * layer_nm

print(f"ramp layers {M}, total layers {N}, top AlAs fraction {float(X):.2f}")
print(f"layer thickness {layer_nm:.4f} nm, film {N * layer_nm:.2f} nm")
print(f"growth rate {rate:.2f} layer/s, slot {slot:.1f} s, "
      f"total {N * slot:.0f} s")
print("layer: target sum, AlAs count, error (layers)")
for n in (18, 19, 31, 32, 100, 101, 102, 105, 200):
    print(f"  {n}: {float(wanted[n-1]):.4f}, {count[n-1]}, "
          f"{float(err[n-1]):+.4f}")
print("AlAs layer numbers in ramp:", *ramp_positions)
print("AlAs layer numbers 101-120:",
      *[p for p in positions if M < p <= M + 20])
print(f"smallest error {float(min(err)):+.4f} layer")
print(f"largest error {float(max(err)):+.4f} layer")
print(f"largest minus smallest {float(max(err) - min(err)):.4f} layer")
print(f"separate rounding: final error {float(rounded_error):.2f} layers")
print(f"best worst error, target 1/2, 10 layers: {float(best_worst):.2f}")
print(f"target 1.1 for 50 layers: error {float(rich_error):.2f} layers")
print(f"window {window} layers = {window * layer_nm:.2f} nm")
print(f"window composition error {float(window_error):.5f}, "
      f"bound {1 / window:.5f}")
print(f"largest weighted error / bound {largest_ratio:.4f}")
print(f"Al dose per opening {float(q):.2f} layer")
print(f"  unmeasured: largest error {float(max(drift_error)):.4f} layer")
print(f"  unmeasured: final error {float(drift_error[-1]):.4f} layer")
print(f"  measured: largest |error| "
      f"{float(max(map(abs, measured_error))):.4f} layer")
print(f"  measured: AlAs openings {sum(measured_layers)}")
print(f"Al shutter openings {openings}, timing error {timing_s:.3f} s")
print(f"  timing loss {timing_loss:.3f} layer")
print(f"flux overshoot {100 * overshoot:.1f} %, relaxation {relax_s:.0f} s")
print(f"  excess Al {excess_dose:.3f} layer")
print(f"segregation floating fraction {R:.2f}")
print(f"  error range {min(seg):+.4f} to {max(seg):+.4f} layer")
print(f"  upper bound {seg_bound:.4f} layer")
print(f"lattice mismatch {100 * mismatch_lattice:.2f} %, "
      f"C12/C11 {c12_over_c11:.2f}")
print(f"  AlAs layer thicker by {100 * thicker:.3f} %")
print(f"  film thicker than pure GaAs by {thickness_excess:.4f} nm")
print(f"band offset {offset_eV:.2f} eV, packet rms width {packet_nm:.1f} nm")
print(f"  largest average edge error {packet_meV:.2f} meV "
      f"at {packet_place:.2f} nm")
print(f"  bound {packet_bound:.2f} meV")
print(f"  kT at {temperature:.0f} K: {thermal_meV:.2f} meV")
print("every check passed")
```

Running it gives:

```
ramp layers 100, total layers 200, top AlAs fraction 0.30
layer thickness 0.2827 nm, film 56.54 nm
growth rate 0.50 layer/s, slot 2.0 s, total 400 s
layer: target sum, AlAs count, error (layers)
  18: 0.4860, 0, +0.4860
  19: 0.5415, 1, -0.4585
  31: 1.4415, 1, +0.4415
  32: 1.5360, 2, -0.4640
  100: 15.0000, 15, +0.0000
  101: 15.3000, 15, +0.3000
  102: 15.6000, 16, -0.4000
  105: 16.5000, 17, -0.5000
  200: 45.0000, 45, +0.0000
AlAs layer numbers in ramp: 19 32 41 49 55 61 66 71 76 80 84 88 92 95 99
AlAs layer numbers 101-120: 102 105 109 112 115 119
smallest error -0.5000 layer
largest error +0.4860 layer
largest minus smallest 0.9860 layer
separate rounding: final error 45.00 layers
best worst error, target 1/2, 10 layers: 0.50
target 1.1 for 50 layers: error 5.00 layers
window 35 layers = 9.89 nm
window composition error 0.02593, bound 0.02857
largest weighted error / bound 0.9375
Al dose per opening 0.98 layer
  unmeasured: largest error 1.2800 layer
  unmeasured: final error 0.9000 layer
  measured: largest |error| 0.4900 layer
  measured: AlAs openings 46
Al shutter openings 45, timing error 0.020 s
  timing loss 0.450 layer
flux overshoot 5.0 %, relaxation 30 s
  excess Al 1.689 layer
segregation floating fraction 0.50
  error range -0.2135 to +0.4882 layer
  upper bound 0.8000 layer
lattice mismatch 0.14 %, C12/C11 0.45
  AlAs layer thicker by 0.266 %
  film thicker than pure GaAs by 0.0338 nm
band offset 1.00 eV, packet rms width 5.0 nm
  largest average edge error 1.86 meV at 7.92 nm
  bound 22.56 meV
  kT at 300 K: 25.85 meV
every check passed
```
